# Image-charge friction on a slow ion outside an ohmic metal: a numerical check

```python
"""Friction on a slow charge Q at height d above an ohmic metal (z < 0).

Result under test (SI): F = -eta v, with
    eta_parallel = Q^2 / (16 pi sigma d^3),  eta_normal = 2 eta_parallel.
sigma: conductivity; t_M = 2 eps0/sigma: mean delay of the surface charge.
tau: Drude collision time; k: surface wavevector; omega: angular frequency.
The forces are computed from electrostatic boundary matching, from delayed
image charges, and from Joule heat, and compared with the formulas.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp

pi, eps0, hbar = np.pi, sc.epsilon_0, sc.hbar
Q = sc.e
eV, nm = sc.e, 1e-9

# Rough TaN-like film and a round model ion
resistivity_uohm_cm = 200.0
sigma = 1 / (resistivity_uohm_cm * 1e-8)
density = 5e28
work_function_eV = 4.5
temperature = 300.0
mass = 40 * sc.atomic_mass
energy_eV = 100.0
height = 3 * nm
glide = 50 * nm
thickness = 30 * nm

speed = np.sqrt(2 * energy_eV * eV / mass)
t_M = 2 * eps0 / sigma
coulomb = Q**2 / (4 * pi * eps0)


def eta_parallel(d):
    return Q**2 / (16 * pi * sigma * d**3)


def eta_normal(d):
    return Q**2 / (8 * pi * sigma * d**3)


# Quadrature in dimensionless wavevector and in direction
nodes, weights = np.polynomial.legendre.leggauss(200)
K, WK = 12.5 * (nodes + 1), 12.5 * weights
cosines = np.cos((np.arange(64) + 0.5) * 2 * pi / 64)


def permittivity(omega, tau):
    return 1 + 1j * sigma / (eps0 * omega * (1 - 1j * omega * tau))


def reflected_amplitude(eps):
    """Solve continuity of potential and normal displacement at z = 0."""
    matrix = np.empty(eps.shape + (2, 2), complex)
    matrix[..., 0, 0] = -1
    matrix[..., 0, 1] = 1
    matrix[..., 1, 0] = 1
    matrix[..., 1, 1] = eps
    rhs = np.ones(eps.shape + (2, 1), complex)
    return np.linalg.solve(matrix, rhs)[..., 0, 0]


def drag_parallel(v, d, tau=0.0):
    """Magnitude of the retarding force for motion along the surface."""
    omega = K[:, None] / d * v * cosines[None, :]
    echo = reflected_amplitude(permittivity(omega, tau))
    angular = np.mean(1j * cosines * echo, axis=1).real
    return coulomb / d**2 * np.sum(WK * K * np.exp(-2 * K) * angular)


def drag_approach(v, d, tau=0.0):
    """Outward force beyond the perfect-mirror force during approach."""
    omega = 1j * K / d * v
    echo = reflected_amplitude(permittivity(omega, tau)).real
    return coulomb / d**2 * np.sum(WK * K * np.exp(-2 * K) * (echo + 1))


# Low-speed coefficients, distance exponent and direction ratio
par_num = drag_parallel(speed, height) / speed
nor_num = drag_approach(speed, height) / speed
assert abs(par_num / eta_parallel(height) - 1) < 1e-5
# approach has a correction of first order in speed * t_M / height
assert abs(nor_num / eta_normal(height) - 1) < 2e-3
slope_par = np.log2(drag_parallel(speed, 2 * height) / (par_num * speed))
slope_nor = np.log2(drag_approach(speed, 2 * height) / (nor_num * speed))
assert abs(slope_par + 3) < 1e-4 and abs(slope_nor + 3) < 2e-3

# Delayed image charges at a speed that is not small
lag = 0.3
fast = lag * height / t_M
memory_par = quad(lambda u: np.exp(-u) * lag * u
                  / (4 + (lag * u)**2)**1.5, 0, 60)[0]
memory_nor = quad(lambda u: np.exp(-u)
                  * (0.25 - 1 / (2 + lag * u)**2), 0, 60)[0]
match_par = drag_parallel(fast, height) * height**2 / coulomb
match_nor = drag_approach(fast, height) * height**2 / coulomb
assert abs(match_par / memory_par - 1) < 1e-5
assert abs(match_nor / memory_nor - 1) < 1e-5


def joule_heat(direction, plane=1.0, small_lag=1e-4):
    """Heat beyond a plane at given distance from the ion, over speed^2.

    Unit of length is the ion height, of time t_M, and coulomb = 1.
    The field is that of the ion minus its delayed screening charge.
    """
    x, w = np.polynomial.legendre.leggauss(24)
    x, w = (x + 1) / 2, w / 2
    phi = (np.arange(16) + 0.5) * 2 * pi / 16
    c, q, f = np.meshgrid(x, x, phi, indexing="ij")
    R = plane / (c * q)
    s = np.sqrt(1 - c**2)
    r = np.stack([R * s * np.cos(f), R * s * np.sin(f), -R * c])
    own = r / np.sum(r**2, axis=0)**1.5
    field = np.zeros_like(r)
    n = np.array(direction, float)[:, None, None, None]
    for u, wu in zip(*np.polynomial.laguerre.laggauss(8)):
        past = r + small_lag * u * n
        field += wu * (own - past / np.sum(past**2, axis=0)**1.5)
    volume = R**2 * plane / (c * q**2) * (2 * pi / 16)
    volume = volume * w[:, None, None] * w[None, :, None]
    total = np.sum(volume * np.sum(field**2, axis=0))
    return total / (2 * pi * small_lag**2)


unit_eta = coulomb * t_M / height**3
heat_par = joule_heat([1, 0, 0])
heat_nor = joule_heat([0, 0, -1])
assert abs(heat_par * unit_eta / eta_parallel(height) - 1) < 1e-3
assert abs(heat_nor * unit_eta / eta_normal(height) - 1) < 1e-3
deep_share = joule_heat([1, 0, 0], 1 + thickness / height) / heat_par
assert abs(deep_share / (height / (height + thickness))**3 - 1) < 1e-3

# Free-electron estimates and the effect of Drude inertia
k_F = (3 * pi**2 * density)**(1 / 3)
v_F = hbar * k_F / sc.m_e
tau = sc.m_e * sigma / (density * sc.e**2)
free_path = v_F * tau
fermi_energy = sc.m_e * v_F**2 / 2
screening = np.sqrt(2 * eps0 * fermi_energy / (3 * density * sc.e**2))
inertia_par = drag_parallel(speed, height, tau) / speed \
    / eta_parallel(height) - 1
inertia_nor = drag_approach(speed, height, tau) / speed \
    / eta_normal(height) - 1
assert abs(inertia_par) < 1e-5
predicted = 1.5 * speed * (tau - t_M) / height
assert abs(inertia_nor / predicted - 1) < 0.02

# Thermal force variance from equipartition of surface-charge modes
kT = sc.k * temperature
kk = K[:, None] / height
mode_charge = kT * 2 * eps0 * kk
mode_force = (Q * kk * cosines[None, :] / (2 * eps0 * kk))**2
integrand = mode_charge * mode_force * np.exp(-2 * kk * height) * kk
variance = np.sum(WK / height * np.mean(integrand, axis=1)) / (2 * pi)
assert abs(variance * t_M / (kT * eta_parallel(height)) - 1) < 1e-8

# Energy losses
time = glide / speed
glide_loss = eta_parallel(height) * speed * glide
spread = speed * np.sqrt(2 * eta_parallel(height) * kT * time)
approach_loss = Q**2 * speed / (16 * pi * sigma * height**2)
# substitution z = height/y turns the far approach into 0 < y < 1
yx, yw = np.polynomial.legendre.leggauss(12)
yx, yw = (yx + 1) / 2, yw / 2
approach_num = sum(w * drag_approach(speed, height / y) * height / y**2
                   for y, w in zip(yx, yw))
assert abs(approach_num / approach_loss - 1) < 2e-3

# Sag of the glide path under the static image force
image_force = coulomb / (4 * height**2)
pull = image_force / mass * time**2 / height
path = solve_ivp(lambda t, y: [y[1], -pull / y[0]**2, y[0]**-3],
                 (0, 1), [1, 0, 0], rtol=1e-10, atol=1e-12)
sag = (1 - path.y[0, -1]) * height
loss_factor = path.y[2, -1]
assert 0 < sag < 0.2 * height

# Tunnelling from the Fermi level to the ion, in Hartree units
a0 = sc.physical_constants["Bohr radius"][0]
hartree = sc.physical_constants["Hartree energy"][0]
D = height / a0
W = work_function_eV * eV / hartree
z = np.linspace(0, D, 200002)[1:-1]
barrier = W - 1 / (D - z) + 1 / (D + z) - 1 / (4 * z)
action = 2 * np.sum(np.sqrt(2 * np.clip(barrier, 0, None))) * (z[1] - z[0])
attempts = work_function_eV * eV / sc.h * time
log_tunnel = np.log10(attempts) - action / np.log(10)
assert log_tunnel < -3

magnetic = sc.mu_0 * sigma * speed * height / 2
au_friction = sc.m_e * hartree / hbar
micro = 1e6 * nm / eV

print(f"Resistivity (rough TaN): {resistivity_uohm_cm:.0f} uohm cm")
print(f"Conductivity: {sigma:.3e} S/m")
print(f"Carrier density (rough): {density * 1e-6:.1e} cm^-3")
print(f"Work function (rough): {work_function_eV:.1f} eV")
print(f"Temperature: {temperature:.0f} K")
print(f"Ion mass: {mass / sc.atomic_mass:.0f} u")
print(f"Ion energy: {energy_eV:.0f} eV")
print(f"Ion speed: {speed:.3e} m/s")
print(f"Height: {height / nm:.1f} nm")
print(f"Glide length: {glide / nm:.0f} nm")
print(f"Glide time: {time * 1e12:.3f} ps")
print(f"Mean surface-charge delay t_M: {t_M * 1e15:.4f} fs")
print(f"Image lag speed*t_M: {speed * t_M / nm:.3e} nm")
print(f"eta parallel: {eta_parallel(height):.4e} kg/s")
print(f"eta parallel: {eta_parallel(height) / au_friction:.4e} a.u.")
print(f"eta normal: {eta_normal(height):.4e} kg/s")
print(f"eta normal: {eta_normal(height) / au_friction:.4e} a.u.")
print(f"Boundary matching, eta parallel: {par_num:.4e} kg/s")
print(f"Boundary matching, eta normal: {nor_num:.4e} kg/s")
print(f"Matching ratio normal/parallel: {nor_num / par_num:.4f}")
print(f"Distance exponent, parallel: {slope_par:.4f}")
print(f"Distance exponent, normal: {slope_nor:.4f}")
print(f"Test lag speed*t_M/height: {lag:.1f}")
print(f"Parallel drag, delayed images: {memory_par:.6f} Q^2/4pi eps0 d^2")
print(f"Parallel drag, matching: {match_par:.6f} Q^2/4pi eps0 d^2")
print(f"Approach drag, delayed images: {memory_nor:.6f} Q^2/4pi eps0 d^2")
print(f"Approach drag, matching: {match_nor:.6f} Q^2/4pi eps0 d^2")
print(f"Joule eta parallel: {heat_par * unit_eta:.4e} kg/s")
print(f"Joule eta normal: {heat_nor * unit_eta:.4e} kg/s")
print(f"Parallel drag: {eta_parallel(height) * speed * micro:.3f} ueV/nm")
print(f"Normal drag: {eta_normal(height) * speed * micro:.3f} ueV/nm")
print(f"Static image force: {image_force * micro:.3e} ueV/nm")
print(f"Glide energy loss: {glide_loss / eV * 1e3:.4f} meV")
print(f"Thermal energy spread: {spread / eV * 1e3:.3f} meV")
print(f"Normal approach loss: {approach_loss / eV * 1e3:.5f} meV")
print(f"Image energy at height: {coulomb / (4 * height) / eV * 1e3:.1f} meV")
print(f"Path sag in glide: {sag / nm:.3f} nm")
print(f"Glide loss with sag / without: {loss_factor:.3f}")
print(f"Collision time: {tau * 1e15:.3f} fs")
print(f"Mean free path: {free_path / nm:.3f} nm")
print(f"Mean free path / height: {free_path / height:.3f}")
print(f"Screening length: {screening / nm:.3f} nm")
print(f"Screening effect, rough scale 3*length/height: {3 * screening / height:.3f}")
print(f"Inertia and lag correction, parallel: {inertia_par:.1e}")
print(f"Inertia and lag correction, approach: {inertia_nor:.2e}")
print(f"Magnetic induction ratio: {magnetic:.1e}")
print(f"Film thickness: {thickness / nm:.0f} nm")
print(f"Heat share below film thickness: {deep_share:.2e}")
print(f"log10 tunnelling probability, glide at fixed height: {log_tunnel:.1f}")
print("every check passed")
```

It prints:

```
Resistivity (rough TaN): 200 uohm cm
Conductivity: 5.000e+05 S/m
Carrier density (rough): 5.0e+22 cm^-3
Work function (rough): 4.5 eV
Temperature: 300 K
Ion mass: 40 u
Ion energy: 100 eV
Ion speed: 2.196e+04 m/s
Height: 3.0 nm
Glide length: 50 nm
Glide time: 2.276 ps
Mean surface-charge delay t_M: 0.0354 fs
Image lag speed*t_M: 7.779e-04 nm
eta parallel: 3.7828e-20 kg/s
eta parallel: 1.0045e-06 a.u.
eta normal: 7.5657e-20 kg/s
eta normal: 2.0090e-06 a.u.
Boundary matching, eta parallel: 3.7828e-20 kg/s
Boundary matching, eta normal: 7.5627e-20 kg/s
Matching ratio normal/parallel: 1.9992
Distance exponent, parallel: -3.0000
Distance exponent, normal: -2.9997
Test lag speed*t_M/height: 0.3
Parallel drag, delayed images: 0.032219 Q^2/4pi eps0 d^2
Parallel drag, matching: 0.032219 Q^2/4pi eps0 d^2
Approach drag, delayed images: 0.053221 Q^2/4pi eps0 d^2
Approach drag, matching: 0.053221 Q^2/4pi eps0 d^2
Joule eta parallel: 3.7828e-20 kg/s
Joule eta normal: 7.5634e-20 kg/s
Parallel drag: 5.186 ueV/nm
Normal drag: 10.372 ueV/nm
Static image force: 4.000e+04 ueV/nm
Glide energy loss: 0.2593 meV
Thermal energy spread: 3.661 meV
Normal approach loss: 0.01556 meV
Image energy at height: 120.0 meV
Path sag in glide: 0.257 nm
Glide loss with sag / without: 1.094
Collision time: 0.355 fs
Mean free path: 0.468 nm
Mean free path / height: 0.156
Screening length: 0.060 nm
Screening effect, rough scale 3*length/height: 0.060
Inertia and lag correction, parallel: 2.9e-06
Inertia and lag correction, approach: 3.50e-03
Magnetic induction ratio: 2.1e-05
Film thickness: 30 nm
Heat share below film thickness: 7.51e-04
log10 tunnelling probability, glide at fixed height: -16.8
every check passed
```
